\section{When zero correlation is not random}

Suppose that a small periodic cell is to imitate a random alloy with one quarter A atoms and three quarters B atoms. Each A atom is given the spin $+1$ and each B atom the spin $-1$, and atoms are exchanged until the average product of neighbouring spins is zero. It is tempting to call the result random, because zero correlation sounds like the absence of order. On the fcc lattice, the nearest-neighbour shell of such a cell contains no A--A pair at all. It is as far from random, on the ordering side, as this composition permits.

A second error comes from another measure of local order, the Warren--Cowley parameter $\alpha$. It is zero for a random alloy and negative when unlike neighbours are favoured. If its range is taken to be $-1$ to $1$ at every composition, a value of $-0.50$ for the same alloy looks moderate. It would require a negative number of A--A pairs.

Both errors disappear once the two measures are connected and the permitted range of $\alpha$ is known at each composition.

\section{Definitions and result}

Let a periodic crystal contain a fraction $x$ of A atoms and $1-x$ of B atoms, with $0<x<1$. Site $i$ carries the spin $\sigma_i=+1$ if it holds A and $\sigma_i=-1$ if it holds B. These spins are labels and have nothing to do with magnetism. The mean spin is
\begin{equation}
m=\langle\sigma\rangle=(+1)x+(-1)(1-x)=2x-1 .
\label{eq:m}
\end{equation}

Choose one neighbour shell, such as the nearest neighbours, in which every site has the same number $z$ of neighbours. Draw an ordered pair $(i,j)$ from this shell, all pairs being equally likely. Let $P_{AB}$ be the probability that the first site holds A and the second holds B, and define $P_{AA}$, $P_{BA}$ and $P_{BB}$ likewise. Because the pairs are ordered, the total probability of an unlike pair is $P_{AB}+P_{BA}$. The spin pair correlation and the Warren--Cowley parameter of the shell are
\begin{equation}
\Pi=\langle\sigma_i\sigma_j\rangle,\qquad
\alpha=1-\frac{P_{AB}}{x(1-x)} .
\label{eq:def}
\end{equation}
If the two sites were occupied independently, $P_{AB}$ would be $x(1-x)$ and $\alpha$ would vanish. An excess of unlike pairs makes $\alpha$ negative, and a deficit makes it positive.

The result to be derived is
\begin{equation}
\Pi=(2x-1)^2+4x(1-x)\,\alpha ,
\label{eq:relation}
\end{equation}
together with
\begin{equation}
-\frac{\min(x,1-x)}{\max(x,1-x)}\le\alpha\le 1 .
\label{eq:bound}
\end{equation}
No interaction model or temperature enters. These are statements about counting, and they hold for a single arrangement of atoms as well as for an average over arrangements of the same composition.

\section{First derivation: counting pairs}

Every site is the first member of $z$ ordered pairs. The neighbour relation is mutual, so every site is also the second member of $z$ ordered pairs. Each member of a randomly drawn pair is therefore a fair sample of the whole crystal, and it holds A with probability $x$:
\begin{align}
P_{AA}+P_{AB}&=x &&\text{(first site holds A)},\label{eq:first}\\
P_{AA}+P_{BA}&=x &&\text{(second site holds A)}.\label{eq:second}
\end{align}
Subtracting one equation from the other gives $P_{AB}=P_{BA}$. The same argument works for a single lattice translation in place of a whole shell, because the translation carries the sites of a periodic lattice one-to-one onto themselves. The arrangement of atoms needs no inversion symmetry.

The definition of $\alpha$ in \eqref{eq:def}, solved for the unlike-pair probability, reads
\begin{equation}
P_{AB}=P_{BA}=x(1-x)(1-\alpha).
\label{eq:pab}
\end{equation}
Equation \eqref{eq:first} then gives
\begin{align}
P_{AA}&=x-x(1-x)(1-\alpha)\nonumber\\
&=x-x(1-x)+x(1-x)\alpha\nonumber\\
&=x^2+x(1-x)\alpha .
\label{eq:paa}
\end{align}
The first site holds B with probability $1-x$, so $P_{BA}+P_{BB}=1-x$ and
\begin{align}
P_{BB}&=(1-x)-x(1-x)(1-\alpha)\nonumber\\
&=(1-x)(1-x)+x(1-x)\alpha\nonumber\\
&=(1-x)^2+x(1-x)\alpha .
\label{eq:pbb}
\end{align}
Relative to independent occupation, each kind of like pair gains $x(1-x)\alpha$ and each order of unlike pair loses the same amount. Once the composition is fixed, one number describes all four probabilities.

The product $\sigma_i\sigma_j$ is $+1$ for a like pair and $-1$ for an unlike pair. The four probabilities add to one, so
\begin{align}
\Pi&=P_{AA}+P_{BB}-P_{AB}-P_{BA}\nonumber\\
&=1-2(P_{AB}+P_{BA})\nonumber\\
&=1-4P_{AB}\nonumber\\
&=1-4x(1-x)+4x(1-x)\alpha .
\end{align}
Since $1-4x(1-x)=1-4x+4x^2=(2x-1)^2$, this is \eqref{eq:relation}.

The bounds follow because no probability can be negative. From \eqref{eq:pab}, $P_{AB}\ge0$ requires $\alpha\le1$. The like pairs give two lower limits:
\begin{align}
P_{AA}\ge0\quad&\Rightarrow\quad \alpha\ge-\frac{x^2}{x(1-x)}=-\frac{x}{1-x},\label{eq:lowA}\\
P_{BB}\ge0\quad&\Rightarrow\quad \alpha\ge-\frac{(1-x)^2}{x(1-x)}=-\frac{1-x}{x}.\label{eq:lowB}
\end{align}
Both must hold, so the larger limit is the effective one. For $x<1/2$ we have $x/(1-x)<1<(1-x)/x$, and \eqref{eq:lowA} is the stricter condition. For $x>1/2$ it is \eqref{eq:lowB}. At $x=1/2$ both limits equal $-1$. These cases together are the lower bound in \eqref{eq:bound}.

The physical reason is the limited supply of minority atoms. Ordering replaces like pairs by unlike pairs, and it removes A--A and B--B pairs in equal numbers. The minority species has fewer like pairs to give up. When they are gone, $\alpha$ cannot fall further, although majority pairs remain: for $x<1/2$, \eqref{eq:pbb} at the bound gives $P_{BB}=(1-x)^2-x^2=1-2x$, which vanishes only as $x\to1/2$. In the dilute limit $x\to0$ the lower bound behaves as $-x$: a random dilute alloy already has so few A--A pairs that removing them all hardly changes the statistics.

The factor $4x(1-x)$ in \eqref{eq:relation} is positive, so the lowest $\alpha$ gives the lowest $\Pi$. For $x\le1/2$,
\begin{align}
\Pi&\ge(2x-1)^2-4x(1-x)\frac{x}{1-x}\nonumber\\
&=4x^2-4x+1-4x^2=1-4x .
\end{align}
Exchanging the names A and B replaces $x$ by $1-x$ and reverses every spin, which leaves each product $\sigma_i\sigma_j$ unchanged. For $x\ge1/2$ the bound is therefore $1-4(1-x)=4x-3$. One expression covers both cases:
\begin{equation}
2|2x-1|-1\le\Pi\le1 .
\label{eq:pibound}
\end{equation}

\section{Second derivation: the mean spin of a neighbour}

The same result follows from a different question: if the atom on one site is known, what is the mean spin on a neighbouring site? Write this conditional mean as $\langle\sigma_j\rangle_{\sigma_i}$. It is a function of $\sigma_i$, which takes two values. A straight line passes through any two points, so without approximation
\begin{equation}
\langle\sigma_j\rangle_{\sigma_i}=a+b\,\sigma_i .
\label{eq:line}
\end{equation}
The slope $b$ measures how strongly a neighbour responds to the species on site $i$.

Averaging \eqref{eq:line} over the first site must return the mean spin of the second. Both sites have mean spin $m$, hence
\begin{equation}
m=a+bm\quad\Rightarrow\quad a=(1-b)m .
\label{eq:a}
\end{equation}
To obtain the pair correlation, multiply \eqref{eq:line} by $\sigma_i$ and average, using $\sigma_i^2=1$:
\begin{align}
\Pi&=\langle\sigma_i(a+b\sigma_i)\rangle=am+b\nonumber\\
&=(1-b)m^2+b=m^2+b(1-m^2).
\label{eq:pib}
\end{align}

It remains to identify $b$. Given A on the first site, the neighbour holds B with probability $P_{AB}/x$, which equals $(1-x)(1-\alpha)$ by \eqref{eq:def}. A spin that is $-1$ with probability $q$ and $+1$ otherwise has mean $1-2q$. Therefore
\begin{align}
\langle\sigma_j\rangle_{+1}&=1-2(1-x)(1-\alpha)\nonumber\\
&=(2x-1)+2(1-x)\alpha .
\label{eq:condA}
\end{align}
The straight line gives the same quantity as
\begin{align}
a+b&=(1-b)m+b=m+b(1-m)\nonumber\\
&=(2x-1)+2(1-x)b,
\end{align}
where $1-m=2(1-x)$ was used. Comparison shows that
\begin{equation}
b=\alpha .
\end{equation}
The Warren--Cowley parameter is the slope of the neighbour's mean spin against the spin of the first atom. With $1-m^2=(1-m)(1+m)=2(1-x)\cdot2x=4x(1-x)$, equation \eqref{eq:pib} becomes \eqref{eq:relation}.

Equation \eqref{eq:pib} also shows what $\alpha$ normalises. The variance of a single spin is $\langle\sigma^2\rangle-m^2=1-m^2$, and the covariance of the pair is $\Pi-m^2$. Their ratio is $\alpha$, the ordinary correlation coefficient of the two spins. The term $(2x-1)^2$ is the part of $\Pi$ that comes from composition alone.

For the bounds, note that a mean of values $\pm1$ must lie between $-1$ and $1$. Next to an A atom, \eqref{eq:condA} must be at least $-1$:
\begin{equation}
2x-1+2(1-x)\alpha\ge-1\quad\Rightarrow\quad\alpha\ge-\frac{x}{1-x}.
\end{equation}
Next to a B atom the mean is
\begin{equation}
a-b=(1-\alpha)m-\alpha=m-(1+m)\alpha=2x-1-2x\alpha .
\end{equation}
It is at most $1$ if $\alpha\ge-(1-x)/x$, and at least $-1$ if $\alpha\le1$. The remaining condition, that \eqref{eq:condA} be at most $1$, again gives $\alpha\le1$. The bound \eqref{eq:bound} is recovered. In this picture, the lower limit for $x<1/2$ is reached when every neighbour of every A atom is B. The response cannot grow beyond that point.

\section{What each derivation assumes}

Both derivations use the nonnegativity of probabilities. The first applies it directly to pairs. The second applies it through the range of a conditional mean: the mean spin next to an A atom is $(P_{AA}-P_{AB})/x$, and since $P_{AA}+P_{AB}=x$, it is at least $-1$ precisely when $P_{AA}\ge0$.

Both also need exactly two species, but for different reasons. In the counting argument, B is the only alternative to A, so \eqref{eq:first} fixes $P_{AA}$ once $P_{AB}$ is known. With a third species C it reads $P_{AA}+P_{AB}+P_{AC}=x$, and one number no longer fixes the like-pair probability. The symmetry $P_{AB}=P_{BA}$ survives for a whole shell, in which every pair also appears reversed, but for a single translation equal marginals then give only $P_{AB}+P_{AC}=P_{BA}+P_{CA}$. In the conditional-mean argument, two species guarantee the straight line. Three points need not lie on one.

The assumption that both members of a pair sample the same composition enters the first derivation in \eqref{eq:first} and \eqref{eq:second}, and the second in \eqref{eq:a}. An open chain A\,B\,B\,B\,B shows what happens without it. Here $x=0.20$. Its four neighbour pairs, read from left to right, are AB, BB, BB and BB, so $P_{AB}=0.25$ but $P_{BA}=0$. Definition \eqref{eq:def} gives $\alpha=1-0.25/0.16=-0.5625$, and \eqref{eq:relation} would give $\Pi=0.36-0.64\times0.5625=0$. Direct counting gives $\Pi=(-1+1+1+1)/4=0.50$.

The second derivation is easily repaired. Let the first and second members have mean spins $m_1$ and $m_2$. Then $m_2=a+bm_1$, and
\begin{equation}
\Pi=am_1+b=m_1m_2+b(1-m_1^2).
\end{equation}
In the chain, the first members are A, B, B, B, so $m_1=-1/2$. All second members are B, so $m_2=-1$. The second spin is $-1$ whatever the first is, hence $b=0$ and $\Pi=(-1/2)(-1)=0.50$, as counted. The apparent order in $\alpha=-0.5625$ came from using the chain's overall composition for both ends of the pair.

\section{Whether a lattice reaches the bound}

Nonnegative pair probabilities are necessary for an arrangement to exist, but they do not guarantee that a lattice can realise them.

On the bcc lattice, every nearest neighbour of a cube corner is a cube centre, and the reverse. Each of these sublattices holds half the sites, so all minority atoms fit on one of them and have no like neighbours. In a cell built of whole cubes, whose periodicity keeps corners and centres apart, the bound is reached at every composition that the cell allows.

On the fcc lattice, nearest neighbours form tetrahedra. Each bond belongs to two of them and each site to eight. Averages over tetrahedra therefore weight all sites equally and all bonds equally. If a tetrahedron contains $n$ A atoms, then $n(n-1)$ of its 12 ordered pairs are A--A. No integer lies strictly between 1 and 2, so
\begin{equation}
(n-1)(n-2)\ge0\quad\Rightarrow\quad n^2-n\ge2n-2 .
\end{equation}
The average of $n$ is $4x$. Averaging and dividing by 12 gives
\begin{equation}
P_{AA}\ge\frac{2(4x)-2}{12}=\frac{4x-1}{6}.
\label{eq:tet}
\end{equation}
For $x>1/4$ this is stronger than $P_{AA}\ge0$. Solving \eqref{eq:paa} for $\alpha$ and inserting \eqref{eq:tet} yields, for $1/4\le x\le1/2$,
\begin{equation}
\alpha\ge\frac{(4x-1)/6-x^2}{x(1-x)}
=-\frac{1-4x+6x^2}{6x(1-x)} .
\label{eq:fcc}
\end{equation}

This limit can be reached. In L1$_2$ order at $x=1/4$, A occupies the cube corners. Layers parallel to a cube face then alternate between pure B and an equal mixture of A and B. Each tetrahedron has two sites in a pure layer and two in a mixed layer, one of the latter being a corner. Replacing B by A on the other sites of the mixed layers leaves every tetrahedron with one or two A atoms, which is the condition for equality in \eqref{eq:tet}. For $x<1/4$, removing A atoms from L1$_2$ creates no A--A pair, so the general bound is reached there. Compositions above $1/2$ follow by exchanging the species.

The lowest values of $\alpha$ found by enumerating all occupations of 16-site cells agree with these arguments:
\begin{center}
\begin{tabular}{cccc}
$x$ & general bound & bcc & fcc\\
0.125 & $-0.1429$ & $-0.1429$ & $-0.1429$\\
0.250 & $-0.3333$ & $-0.3333$ & $-0.3333$\\
0.375 & $-0.6000$ & $-0.6000$ & $-0.2444$\\
0.500 & $-1.0000$ & $-1.0000$ & $-0.3333$
\end{tabular}
\end{center}

The upper limit $\alpha=1$ means no unlike pairs, which phase separation approaches. Two slabs that repeat periodically have a fixed number of unlike bonds at their interfaces, while the total number of bonds grows with the period. Thus $1-\alpha$ falls as the inverse of the period. For fcc slabs with $x=0.25$, $\alpha$ rises from 0.7778 at a period of 8 cube edges to 0.9778 at 80.

\section{A model alloy with one quarter A}

Take a model fcc alloy with $x=0.25$ and nearest-neighbour $\alpha=-0.20$. Then $x(1-x)=0.1875$, and the pair probabilities are
\begin{align}
P_{AA}&=0.0625-0.1875\times0.20=0.0250,\nonumber\\
P_{BB}&=0.5625-0.1875\times0.20=0.5250,\nonumber\\
P_{AB}&=P_{BA}=0.1875\times1.20=0.2250 .
\end{align}
They add to one. The spin correlation is
\begin{equation}
\Pi=0.25+0.75\times(-0.20)=0.10 .
\end{equation}
An A atom has on average $12P_{AA}/x=1.2$ A neighbours, compared with $12x=3$ in an ideal random alloy.

A periodic cell of 500 sites has $500\times12/2=3000$ bonds, of which $0.0250\times3000=75$ should be A--A. Atoms were exchanged in such a cell until it had 75 A--A bonds. Counting its unlike pairs and spin products separately then gave $\alpha=-0.2000$ and $\Pi=0.1000$, as the numerical check confirms.

The two errors described at the start can now be put in numbers. The random target is $\alpha=0$, which means $\Pi=(2x-1)^2=0.25$. One random arrangement of the 500-site cell gave $\alpha=-0.0080$ and $\Pi=0.2440$, close to that target. Demanding $\Pi=0$ instead gives $\alpha=-0.25/0.75=-1/3$, the lower bound, with $P_{AA}=0$. L1$_2$ order has these values. The proposed $\alpha=-0.50$ would need $P_{AA}=0.0625-0.09375=-0.03125$, so no arrangement can have it.

For a quasirandom structure, the pair target in each shell is thus $(2x-1)^2$, which is zero only at $x=1/2$. Meeting it makes the pair probabilities of that shell factorise, by \eqref{eq:pab}--\eqref{eq:pbb}. It does not settle larger clusters. If two spins are independent and equally likely to be $\pm1$, and a third equals their product, every pair is uncorrelated, yet the product of all three spins is always $+1$.

\section*{Numerical output}
The program is published apart. Its output:
\begin{verbatim}
All quantities are dimensionless; x is the fraction of A
Lowest first-shell alpha: general bound, 16-site bcc, 16-site fcc
x=0.125: general -0.1429, bcc -0.1429, fcc -0.1429, general lowest Pi 0.5000
x=0.250: general -0.3333, bcc -0.3333, fcc -0.3333, general lowest Pi 0.0000
x=0.375: general -0.6000, bcc -0.6000, fcc -0.2444, general lowest Pi -0.5000
x=0.500: general -1.0000, bcc -1.0000, fcc -0.3333, general lowest Pi -1.0000
x=0.750: general -0.3333, bcc -0.3333, fcc -0.3333, general lowest Pi 0.0000
Example: fcc, sites 500, neighbours per site 12
A atoms 125, x = 0.25, chosen alpha = -0.20
Formula: P_AA = 0.0250, P_BB = 0.5250, P_AB = P_BA = 0.2250
Formula: Pi = 0.1000, A-A bonds needed = 75
Counted in built cell: P_AA = 0.0250, P_BB = 0.5250, P_AB = 0.2250
Counted in built cell: alpha = -0.2000, Pi = 0.1000
Mean A neighbours of an A atom, built cell: 1.200
Mean A neighbours of an A atom, ideal random: 3.000
Ideal random alloy: Pi = 0.2500
One random arrangement: alpha = -0.0080, Pi = 0.2440
L1_2 order: P_AA = 0.0000, alpha = -0.3333, Pi = 0.0000
Proposed alpha = -0.50 at x = 0.25: P_AB = 0.28125, P_AA = -0.03125 (impossible)
Separated slabs, x = 0.25, period 8 cube edges: alpha = 0.7778
Separated slabs, x = 0.25, period 80 cube edges: alpha = 0.9778
Open chain ABBBB, pairs read left to right: x = 0.20, P_AB = 0.25, P_BA = 0.00
Open chain: alpha = -0.5625, counted Pi = 0.50, relation would give 0.00
all tests passed
\end{verbatim}

Numbers in the example were calculated in double precision.
